\section*{The off-diagonal 1S–2S Bethe logarithm from a symmetrized self-energy, part 1}

(Sections cited here and not found follow in the second part.)

\section{Definition and cutoff dependence}

Anyone who sets up an effective Hamiltonian matrix for a hydrogenic atom in a basis that contains both 1S and 2S has to decide what to put into the off-diagonal radiative element. The self-energy operator depends on energy, and the two states have different energies, so it must be settled at which energy the operator is taken. It must also be settled whether the mean of the two ordinary Bethe logarithms can serve as the logarithm of the off-diagonal element. For hydrogen that replacement would shift the element by about 19 MHz, as computed at the end. For the transformation chosen in Lemma 2, the theorems below fix the low-energy part of the element and give its logarithm.

\subsection{Setting and assumptions}

The electron has mass $m$ and charge $-e$, in Gaussian units. The nucleus is a point charge $Ze$ of infinite mass, and the electron is nonrelativistic:
\begin{equation}
H=\frac{p^2}{2m}+V,\qquad V=-\frac{Ze^2}{r},\qquad \alpha=\frac{e^2}{\hbar c}.
\end{equation}
The states are $a=1S$ and $b=2S$, with energies $E_a,E_b$ and principal quantum numbers $n_a=1$, $n_b=2$. Their mean energy is $\bar E=(E_a+E_b)/2$. The Rydberg energy is $\mathrm{Ry}=me^4/2\hbar^2$ and the Bohr radius is $a_0=\hbar^2/me^2$. The photon energy is $\kappa=\hbar\omega$, with a cutoff $K$. The coupling is taken in the dipole approximation, with the vector potential evaluated at the nucleus. A sum over a repeated Cartesian index $i$ is understood.

The calculation gives the low-energy part of the self-energy. It requires
\begin{equation}
Z^2\mathrm{Ry}\ll K\ll mc^2 .
\end{equation}
The first inequality makes the dependence on $K$ logarithmic, up to a correction that falls as $K^{-1/2}$. The second keeps the electron nonrelativistic. It does not make the photon wavelength long compared with the atom: at $K=1000$ Ry, used at the end for hydrogen, $\hbar c/K$ is only $0.27\,a_0$. The dipole form is therefore part of the definition of the low-energy model, and the retardation it leaves out has to be included when the high-energy part is joined to it. The part from photon energies above $K$ has to be added from a relativistic calculation that uses the same definition of the effective Hamiltonian.

\subsection{Lemma 1: the self-energy operator}

To order $\alpha$, after mass renormalization,
\begin{equation}
\Sigma(E)=\frac{2\alpha}{3\pi m^2c^2}\int_0^K d\kappa\;
p_i\,\frac{H-E}{H-E+\kappa}\,p_i .
\label{eq:sigma}
\end{equation}

\textit{Proof.} The kinetic energy $(\mathbf p+e\mathbf A/c)^2/2m$ contains the coupling $W=(e/mc)\,\mathbf A\cdot\mathbf p$. In a box of volume $L^3$, with real polarization vectors $\boldsymbol\epsilon$, the potential at the nucleus is
\begin{equation}
\mathbf A=\sum_{\mathbf k\lambda}\sqrt{\frac{2\pi\hbar c^2}{\omega L^3}}\;
\boldsymbol\epsilon_{\mathbf k\lambda}\,(a_{\mathbf k\lambda}+a^\dagger_{\mathbf k\lambda}).
\end{equation}
Emission and reabsorption of one photon give
\begin{equation}
\Sigma_0(E)=\frac{e^2}{m^2c^2}\sum_{\mathbf k\lambda}\frac{2\pi\hbar c^2}{\omega L^3}\,
(\boldsymbol\epsilon\cdot\mathbf p)\,\frac{1}{E-H-\hbar\omega}\,(\boldsymbol\epsilon\cdot\mathbf p).
\end{equation}
The sum over wave vectors becomes $L^3\int d^3k/(2\pi)^3$, with $k^2dk=\omega^2d\omega/c^3$. Polarizations and directions give
\begin{equation}
\sum_\lambda\int d\Omega\,\epsilon_i\epsilon_j
=\int d\Omega\,(\delta_{ij}-\hat k_i\hat k_j)=\frac{8\pi}{3}\,\delta_{ij}.
\end{equation}
The numerical factors combine as $2\pi\hbar\,(8\pi/3)/(8\pi^3)=2\hbar/3\pi$, so that
\begin{equation}
\Sigma_0(E)=\frac{2e^2\hbar}{3\pi m^2c^3}\int\omega\,d\omega\;p_i\frac{1}{E-H-\hbar\omega}p_i
=\frac{2\alpha}{3\pi m^2c^2}\int_0^K\kappa\,d\kappa\;p_i\frac{1}{E-H-\kappa}p_i .
\end{equation}
The second form uses $\omega\,d\omega=\kappa\,d\kappa/\hbar^2$ and $e^2/\hbar c=\alpha$.

For a free electron on its energy shell, $H$ commutes with $p_i$ and $E-H$ vanishes. The factor $\kappa/(E-H-\kappa)$ is then $-1$, and what remains is a multiple of $p^2$. It is the change of kinetic energy caused by the electromagnetic mass. The measured mass $m$ already contains it, so it is subtracted. This adds $+1$ to the factor:
\begin{equation}
\frac{\kappa}{E-H-\kappa}+1=\frac{E-H}{E-H-\kappa}=\frac{H-E}{H-E+\kappa},
\end{equation}
which is Eq.~\eqref{eq:sigma}. The term $e^2\mathbf A^2/2mc^2$ contributes at the same order its vacuum expectation value. In the dipole approximation that is a constant, and it has no element between the orthogonal states $a$ and $b$. $\square$

\subsection{Lemma 2: why the two energies are averaged}

Let $\Pi$ project on the two states $|a\rangle,|b\rangle$ without photons. Transform the full Hamiltonian $H_0+W$, where $H_0$ is the atom plus the free field, to $e^{-S}(H_0+W)e^{S}$. The generator $S$ is anti-Hermitian, connects the model space with its complement, and has no elements inside either of them. It is chosen so that the transformed Hamiltonian no longer connects the two spaces. Then to second order in $W$
\begin{equation}
(H_{\rm eff})_{ab}=\frac12\sum_\mu W_{a\mu}W_{\mu b}
\left[\frac{1}{E_a-E_\mu}+\frac{1}{E_b-E_\mu}\right],
\label{eq:average}
\end{equation}
where $\mu$ runs over the one-photon states.

\textit{Proof.} Expansion gives
\begin{equation}
e^{-S}(H_0+W)e^{S}=H_0+W+[H_0,S]+[W,S]+\tfrac12[[H_0,S],S]+\dots
\end{equation}
Because $W$ changes the photon number by one, it has no elements inside the model space. Let $W_{\rm x}$ be its part that connects the two spaces. Decoupling at first order requires $[H_0,S]=-W_{\rm x}$. In components,
\begin{equation}
S_{\mu b}=\frac{W_{\mu b}}{E_b-E_\mu},\qquad S_{a\mu}=-\frac{W_{a\mu}}{E_a-E_\mu}.
\end{equation}
The second-order part of $S$ also connects the two spaces, so its commutator with $H_0$ has no element inside the model space. The part of $W$ inside the complement cannot contribute to $\Pi[W,S]\Pi$ either, since it does not act on the model space. What is left is
\begin{equation}
\Pi\left([W_{\rm x},S]-\tfrac12[W_{\rm x},S]\right)\Pi=\tfrac12\,\Pi[W_{\rm x},S]\Pi .
\end{equation}
Its element is $\frac12\sum_\mu(W_{a\mu}S_{\mu b}-S_{a\mu}W_{\mu b})$. Inserting the components of $S$ gives Eq.~\eqref{eq:average}. $\square$

With $E_\mu=E_n+\kappa$, where $E_n$ is the energy of the atom in the one-photon state, the two terms in the bracket are the resolvents of Lemma 1 at $E=E_a$ and $E=E_b$. The mass subtraction does not depend on $E$, so it is unaffected by the average. The off-diagonal element is therefore
\begin{equation}
M_{ab}=\tfrac12\langle a|\Sigma(E_a)+\Sigma(E_b)|b\rangle .
\label{eq:mab}
\end{equation}

\textit{Remark on meaning.} This element is not an observable. A further unitary transformation $e^{X}$ inside the model space, with $X$ small and anti-Hermitian, changes it by
\begin{equation}
[H_0,X]_{ab}=(E_a-E_b)X_{ab}.
\end{equation}
Since $E_a\neq E_b$, any value can be reached to this order. Equation~\eqref{eq:mab} belongs to the choice of $S$ made in Lemma 2, and every other entry of the matrix must follow the same choice. The element enters the eigenvalues through $|M_{ab}|^2/(E_a-E_b)$. At fixed $Z$ this is of order $\alpha^{10}/\alpha^2=\alpha^8$ times $mc^2$, apart from logarithms, and other contributions of that order have to be kept beside it.

\subsection{Lemma 3: the cutoff coefficient is local}

The average over the two energies gives
\begin{equation}
\mathcal C\equiv\langle a|p_i(H-\bar E)p_i|b\rangle
=2\pi Ze^2\hbar^2\,\psi_a^*(0)\psi_b(0).
\label{eq:local}
\end{equation}
A single reference energy $E$ gives instead
\begin{equation}
\langle a|p_i(H-E)p_i|b\rangle=\mathcal C+(\bar E-E)\langle a|p^2|b\rangle .
\label{eq:single}
\end{equation}

\textit{Proof.} Writing out the double commutator,
\begin{align}
[p_i,[H,p_i]]&=p_i(Hp_i-p_iH)-(Hp_i-p_iH)p_i\nonumber\\
&=2p_iHp_i-p^2H-Hp^2 .
\end{align}
Between $a$ and $b$, the Hamiltonian on the outside becomes $E_b$ or $E_a$, so
\begin{equation}
\langle a|[p_i,[H,p_i]]|b\rangle
=2\langle a|p_iHp_i|b\rangle-(E_a+E_b)\langle a|p^2|b\rangle
=2\langle a|p_i(H-\bar E)p_i|b\rangle .
\end{equation}
The same commutator follows from the potential. With $p_i=-i\hbar\partial_i$, one has $[H,p_i]=[V,p_i]=i\hbar\,\partial_iV$, and
\begin{equation}
[p_i,i\hbar\,\partial_iV]=(-i\hbar)(i\hbar)\nabla^2V=\hbar^2\nabla^2V=4\pi Ze^2\hbar^2\,\delta(\mathbf r).
\end{equation}
Half of its matrix element is Eq.~\eqref{eq:local}. Equation~\eqref{eq:single} follows from $H-E=(H-\bar E)+(\bar E-E)$. The step with the delta function is formal, because $p_i\psi$ has a direction-dependent limit at the nucleus. The second half evaluates the left side of Eq.~\eqref{eq:local} as an ordinary integral and finds the same value. $\square$

The physical content is that the logarithm of the cutoff in $M_{ab}$ multiplies a contact interaction at the nucleus, as it does in the diagonal Lamb shift. Without symmetrization, part of the logarithm would multiply the nonlocal quantity $\langle a|p^2|b\rangle$. For 1S and 2S this part is one ninth of the local one, as shown in the second half.

\subsection{Theorem 1: logarithmic form}

Define the off-diagonal Bethe logarithm by
\begin{equation}
\ln k_0(a,b)=\frac{1}{2\mathcal C}\sum_{E=E_a,E_b}
\Big\langle a\Big|p_i\,(H-E)\ln\frac{H-E}{Z^2\mathrm{Ry}}\;p_i\Big|b\Big\rangle .
\label{eq:def}
\end{equation}
Here $k_0$ is a pure number, the mean excitation energy in units of $Z^2\mathrm{Ry}$. Under the stated assumptions, and up to terms in the bracket that vanish for $K\gg Z^2\mathrm{Ry}$,
\begin{equation}
M_{ab}=\frac{4\alpha}{3\pi}\,\frac{(Z\alpha)^4mc^2}{(n_an_b)^{3/2}}
\left[\ln\frac{K}{Z^2\mathrm{Ry}}-\ln k_0(a,b)\right].
\label{eq:theorem1}
\end{equation}
The number $\ln k_0(a,b)$ is real and depends neither on $Z$ nor on the phases of the states.

\textit{Proof.} The vector operator $p_i$ leads from an S state to P states. These have $n\ge2$ or lie in the continuum, so their energies are not below $E_b$. Hence $x=H-E$ is nonnegative for both reference energies, and no denominator in Eq.~\eqref{eq:sigma} changes sign. For $x>0$,
\begin{equation}
\int_0^K\frac{x\,d\kappa}{x+\kappa}=x\ln\frac{K+x}{x}
=x\left[\ln K-\ln x+\ln\Big(1+\frac{x}{K}\Big)\right].
\label{eq:photonint}
\end{equation}
For $x=0$, which occurs for 2P with $E=E_b$, the integral is zero, and so is the limit of $x\ln x$. The last term in the bracket contributes a remainder that falls as $K^{-1/2}$; Lemma 6 in the second half derives this. Let $y=Z^2\mathrm{Ry}$. Averaging over the two energies and using Lemma 3 for the coefficient of $\ln K$,
\begin{align}
\frac12\sum_E\langle a|p_i\,x(\ln K-\ln x)\,p_i|b\rangle
&=\mathcal C\ln\frac Ky-\frac12\sum_E\Big\langle a\Big|p_i\,x\ln\frac xy\,p_i\Big|b\Big\rangle\nonumber\\
&=\mathcal C\left[\ln\frac Ky-\ln k_0(a,b)\right].
\end{align}
For the prefactor, choose the S-state wave functions positive at the origin, $\psi_n(0)=\pi^{-1/2}(Z/na_0)^{3/2}$. With $a_0=\hbar/\alpha mc$ and $e^2=\alpha\hbar c$,
\begin{equation}
\mathcal C=\frac{2Z^4e^2\hbar^2}{a_0^3(n_an_b)^{3/2}}
=\frac{2Z^4\alpha^4m^3c^4}{(n_an_b)^{3/2}} .
\end{equation}
Multiplication by $2\alpha/(3\pi m^2c^2)$ gives the prefactor in Eq.~\eqref{eq:theorem1}.

If lengths are measured in $a_0/Z$, momenta scale with $Z$ and energies with $Z^2$. The numerator and denominator of Eq.~\eqref{eq:def} then both scale with $Z^4$, and the argument of the logarithm does not change. If $|a\rangle$ or $|b\rangle$ is multiplied by a phase, numerator and denominator acquire the same phase. With real radial functions the ratio is real. $\square$

\textit{Limits.} For $a=b$ the two energies coincide, and Eq.~\eqref{eq:def} becomes the ordinary Bethe logarithm. For 3S and higher states the proof needs a change. The 2P state then lies below the reference energy, so $H-E$ takes negative values. The integral over $\kappa$ acquires a pole, which describes real emission, and its real part contains $\ln|H-E|$.

\section{Evaluation by a Sturmian sum}

From here on $\hbar=m=e=Z=1$. Energies are in hartree, so $\mathrm{Ry}=\tfrac12$. The first half found that the off-diagonal Bethe logarithm is
\begin{equation}
\ln k_0=\frac{B_1+B_2}{2C},\qquad
B_N=\langle a|p_i\,x_N\ln(2x_N)\,p_i|b\rangle,\qquad
x_N=H+\frac1{2N^2},
\label{eq:restate}
\end{equation}
where $a=1S$, $b=2S$ and $N=1,2$ labels the reference energy $E=-1/2N^2$. The quantity $C=2\pi\psi_a(0)\psi_b(0)$ is the coefficient of the cutoff logarithm after averaging over the two energies. For one energy the coefficient is
\begin{equation}
C_N=C+(\bar E-E)D,\qquad D=\langle a|p^2|b\rangle,\qquad \bar E=-\frac5{16}.
\end{equation}
The photon energy is $\kappa$ and the cutoff is $K$. The off-diagonal element $M$ is a prefactor times $\ln(K/\mathrm{Ry})-\ln k_0$, up to a remainder that vanishes at large $K$.

For the chosen transformation, the low-energy off-diagonal element has been reduced to a cutoff logarithm with a local coefficient and a Bethe logarithm of its own. It remains to evaluate that logarithm for 1S and 2S by a Sturmian sum, to derive the finite-cutoff remainder, and to apply the result to hydrogen.
